# Class-B power and efficiency under a continuous family of harmonic loads: a numerical check

```python
"""Continuous class-B amplifier: result under test.

Drain current:  i = Imax*max(cos(theta),0), theta = omega*t
Drain voltage:  v = Vk + Vm*(1-cos(theta))*(1-delta*sin(theta))
Vk = knee voltage, Vdc = supply, Vm = Vdc-Vk, R = 2*Vm/Imax.
For |delta| <= 1 the voltage never falls below the knee, output power and
efficiency equal those of class B, and the loads at the current source are
Z1 = R*(1-j*delta), Z2 = j*(3*pi/8)*delta*R, higher even harmonics shorted.
Phasors: x = Re(X*exp(j*n*theta)); load impedance = -V/I.
"""
import numpy as np
from scipy.integrate import quad, cumulative_trapezoid
from scipy.optimize import root

pi = np.pi
width_mm = 2.0
current_per_mm = 0.8
Vdc = 28.0
Vk = 4.0
freq = 2.0e9
cap_per_mm = 0.3e-12
Imax = width_mm * current_per_mm
Cds = width_mm * cap_per_mm
Vm = Vdc - Vk
omega = 2 * pi * freq

# Formulas under test
R = 2 * Vm / Imax
P_out = Vm * Imax / 4
P_dc = Vdc * Imax / pi
efficiency = pi / 4 * (1 - Vk / Vdc)


def load1(delta):
    return R * (1 - 1j * delta)


def load2(delta):
    return 1j * 3 * pi / 8 * delta * R


def current(theta):
    return Imax * np.maximum(np.cos(theta), 0.0)


def voltage(theta, delta):
    return Vk + Vm * (1 - np.cos(theta)) * (1 - delta * np.sin(theta))


def integrate(f):
    edges = [-pi, -pi / 2, pi / 2, pi]
    return sum(quad(f, a, b, epsabs=1e-11, epsrel=1e-11)[0]
               for a, b in zip(edges[:-1], edges[1:]))


def phasor(f, n):
    return (integrate(lambda t: f(t) * np.cos(n * t))
            - 1j * integrate(lambda t: f(t) * np.sin(n * t))) / pi


# Current harmonics from their defining integrals
I0 = integrate(current) / (2 * pi)
I = {n: phasor(current, n) for n in range(1, 9)}
assert abs(I0 - Imax / pi) < 1e-8
assert abs(I[1] - Imax / 2) < 1e-8
assert abs(I[2] - 2 * Imax / (3 * pi)) < 1e-8
assert abs(I[4] + 2 * Imax / (15 * pi)) < 1e-8
assert max(abs(I[n]) for n in (3, 5, 7)) < 1e-8

# Power and impedances from the waveforms; the identity needs no bound on delta
for delta in (-1.0, -0.6, 0.0, 0.35, 1.0, 1.5):
    wave = lambda t: voltage(t, delta)
    mean_v = integrate(wave) / (2 * pi)
    V = {n: phasor(wave, n) for n in range(1, 7)}
    heat = integrate(lambda t: wave(t) * current(t)) / (2 * pi)
    supplied = mean_v * I0
    delivered = -0.5 * (V[1] * np.conj(I[1])).real
    assert abs(mean_v - Vdc) < 1e-8
    assert abs(supplied - P_dc) < 1e-7
    assert abs(delivered - P_out) < 1e-7
    assert abs(supplied - heat - P_out) < 1e-7
    assert abs(delivered / supplied - efficiency) < 1e-8
    assert abs(-V[1] / I[1] - load1(delta)) < 1e-6
    assert abs(-V[2] / I[2] - load2(delta)) < 1e-6
    assert max(abs(V[n]) for n in range(3, 7)) < 1e-8

# Range of delta, including a violation while current is flowing
N = 4096
theta = -pi + 2 * pi * np.arange(N) / N
step = 2 * pi / N
for delta in np.linspace(-1, 1, 21):
    assert voltage(theta, delta).min() >= Vk - 1e-10
for delta in (-1.05, 1.05):
    conducting = np.cos(theta) > 1e-6
    assert voltage(theta[conducting], delta).min() < Vk - 1e-3
peaks = np.array([voltage(theta, d).max() for d in np.linspace(0, 1, 21)])
assert np.all(np.diff(peaks) > 0)
peak_formula = Vk + Vm * (1 + 1 / np.sqrt(2)) ** 2
assert abs(voltage(theta, -1.0).max() - peak_formula) < 1e-4
literal_min = ((Vdc - Vm * np.cos(theta)) * (1 + np.sin(theta))).min()
assert literal_min < Vk


def grid_phasor(x, n):
    return 2 * np.mean(x * np.exp(-1j * n * theta))


def derivative(x):
    return (np.roll(x, -1) - np.roll(x, 1)) / (2 * step)


# Time-domain elements check the signs of both reactances
i_grid = current(theta)
i_first = (grid_phasor(i_grid, 1) * np.exp(1j * theta)).real
i_second = (grid_phasor(i_grid, 2) * np.exp(2j * theta)).real
for delta in (-0.6, -1.0):
    inductance = load1(delta).imag / omega
    capacitance = -1 / (2 * omega * load2(delta).imag)
    assert inductance > 0 and capacitance > 0
    charge = cumulative_trapezoid(i_second, dx=step / omega, initial=0)
    charge -= charge.mean()
    built = (Vdc - R * i_first - inductance * omega * derivative(i_first)
             - charge / capacitance)
    assert np.max(np.abs(built - voltage(theta, delta))) < 1e-3


def external(z, n):
    return 1 / (1 / z - 1j * n * omega * Cds)


# Subtract actual capacitor current in the time domain
delta_j = -1.0
v_j = voltage(theta, delta_j)
i_external = -i_grid - Cds * omega * derivative(v_j)
ext1 = external(load1(delta_j), 1)
ext2 = external(load2(delta_j), 2)
assert abs(grid_phasor(v_j, 1) / grid_phasor(i_external, 1) - ext1) < 1e-3
assert abs(grid_phasor(v_j, 2) / grid_phasor(i_external, 2) - ext2) < 1e-2


def balance(delta, knee_scale, start):
    """Solve the voltage for fixed loads and a tanh knee in the current."""
    def evaluate(x):
        v1, v2 = x[0] + 1j * x[1], x[2] + 1j * x[3]
        v = Vdc + (v1 * np.exp(1j * theta) + v2 * np.exp(2j * theta)).real
        i = i_grid * np.tanh(v / knee_scale)
        return v1, v2, v, i

    def residual(x):
        v1, v2, _, i = evaluate(x)
        r1 = v1 + load1(delta) * grid_phasor(i, 1)
        r2 = v2 + load2(delta) * grid_phasor(i, 2)
        return [r1.real, r1.imag, r2.real, r2.imag]

    solution = root(residual, start, method="hybr", tol=1e-10)
    assert np.max(np.abs(residual(solution.x))) < 1e-6
    _, _, v, i = evaluate(solution.x)
    power = 0.5 * abs(grid_phasor(i, 1)) ** 2 * R
    return solution.x, power, power / (Vdc * i.mean()), v


# The loads alone must recover the ideal waveform. This tanh knee lies near
# 0.5 V, well below Vk, so the test covers the loads, not the bound on delta
for delta in (-1.0, 0.5):
    _, p, e, v = balance(delta, 0.2, [-0.8 * Vm, 0, 0, 0])
    assert abs(p - P_out) < 1e-3 and abs(e - efficiency) < 1e-4
    assert np.max(np.abs(v - voltage(theta, delta))) < 1e-3

# Soft knee, followed continuously from class B to beyond the allowed range.
# At delta = -1.5 the solved voltage falls to about -8 V. The model blocks
# current while the gate is off and reverses it just after turn-on, so the power
# and the higher efficiency found there do not describe a real transistor
soft_scale = Vk / 2
soft = {}
state = [-Vm, 0, 0, 0]
for k in range(16):
    state, p, e, _ = balance(-0.1 * k, soft_scale, state)
    soft[k] = (p, e)
assert soft[15][0] < soft[10][0]

# Other neglected effects for delta = -1; inputs below are rough typical values
breakdown = 120.0
gate_threshold = -3.0
gate_amplitude = 4.0
gate = gate_threshold + gate_amplitude * np.cos(theta)
peak_drain_gate = (v_j - gate).max()
thermal_resistance = 10.0
current_loss_per_K = 0.002
temperature_rise = (P_dc - P_out) * thermal_resistance
hot_current_ratio = 1 - current_loss_per_K * temperature_rise
hot_power = 0.5 * (hot_current_ratio * Imax / 2) ** 2 * R
v_open = v_j.copy()
for n in (4, 6, 8, 10):
    vn = -grid_phasor(i_grid, n) / (1j * n * omega * Cds)
    v_open += (vn * np.exp(1j * n * theta)).real
fourth_voltage = abs(I[4]) / (4 * omega * Cds)
cap_slope = 0.1
q_nonlinear = -Cds * cap_slope * (v_j - Vdc) ** 2 / (2 * Vdc)
i_nonlinear = omega * derivative(q_nonlinear)
cap_ratio = abs(grid_phasor(i_nonlinear, 2)) / abs(I[2])
inductor_Q = 30.0
ext_b = external(load1(0.0), 1)
loss_j = abs(ext1.imag) / ext1.real / inductor_Q
loss_b = abs(ext_b.imag) / ext_b.real / inductor_Q


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


def show_z(label, z):
    print(f"{label}: {z.real:.2f} {z.imag:+.2f}j ohm")


show("Gate width", width_mm, "mm", 1)
show("Current per width", current_per_mm, "A/mm", 1)
show("Peak current Imax", Imax, "A", 2)
show("Supply Vdc", Vdc, "V", 1)
show("Knee Vk", Vk, "V", 1)
show("Voltage amplitude Vm", Vm, "V", 1)
show("Frequency", freq / 1e9, "GHz", 1)
show("Drain capacitance", Cds * 1e12, "pF", 2)
show("DC current", I0, "A", 4)
show("Fundamental current", I[1].real, "A", 4)
show("Second-harmonic current", I[2].real, "A", 4)
show("Class-B load R", R, "ohm", 2)
show("Output power", P_out, "W")
show("Supply power", P_dc, "W")
show("Device heat", P_dc - P_out, "W")
show("Drain efficiency", 100 * efficiency, "%", 2)
for delta in (-1.0, -0.5, 0.0, 0.5, 1.0):
    a, b = load1(delta), load2(delta)
    print(f"delta={delta:+.1f}: Z1={a.real:.2f}{a.imag:+.2f}j ohm, "
          f"X2={b.imag:+.2f} ohm, vmax={voltage(theta, delta).max():.2f} V")
show_z("External Z1, delta=-1", ext1)
show_z("External Z2, delta=-1", ext2)
show("Minimum if whole voltage multiplied, delta=-1", literal_min, "V", 2)
show("Soft-knee tanh voltage scale", soft_scale, "V", 1)
for k in (0, 5, 10, 15):
    p, e = soft[k]
    print(f"Soft knee, delta={-0.1*k:.1f}: P={p:.3f} W, eff={100*e:.2f} %")
show("Rough breakdown voltage", breakdown, "V", 0)
show("Gate threshold", gate_threshold, "V", 1)
show("Gate drive amplitude", gate_amplitude, "V", 1)
show("Peak drain-gate voltage, delta=-1", peak_drain_gate, "V", 2)
show("Rough thermal resistance", thermal_resistance, "K/W", 1)
show("Rough current loss per kelvin", 100 * current_loss_per_K, "%/K", 2)
show("First-pass temperature rise", temperature_rise, "K", 1)
show("First-pass hot output power", hot_power, "W")
show("Fourth-harmonic voltage with Cds only", fourth_voltage, "V", 2)
show("Minimum voltage with Cds only at n=4,6,8,10", v_open.min(), "V", 2)
show("Capacitance fractional slope times Vdc", cap_slope, "", 2)
show("Capacitance-generated I2 / drain I2", 100 * cap_ratio, "%", 2)
show("Rough matching-inductor Q", inductor_Q, "", 0)
show("Loss in one series inductor supplying the external reactance, delta=0", 100 * loss_b, "%", 2)
show("Loss in one series inductor supplying the external reactance, delta=-1", 100 * loss_j, "%", 2)
print("no test failed")
```

Printed output:

```
Gate width: 2.0 mm
Current per width: 0.8 A/mm
Peak current Imax: 1.60 A
Supply Vdc: 28.0 V
Knee Vk: 4.0 V
Voltage amplitude Vm: 24.0 V
Frequency: 2.0 GHz
Drain capacitance: 0.60 pF
DC current: 0.5093 A
Fundamental current: 0.8000 A
Second-harmonic current: 0.3395 A
Class-B load R: 30.00 ohm
Output power: 9.600 W
Supply power: 14.260 W
Device heat: 4.660 W
Drain efficiency: 67.32 %
delta=-1.0: Z1=30.00+30.00j ohm, X2=-35.34 ohm, vmax=73.94 V
delta=-0.5: Z1=30.00+15.00j ohm, X2=-17.67 ohm, vmax=60.18 V
delta=+0.0: Z1=30.00+0.00j ohm, X2=+0.00 ohm, vmax=52.00 V
delta=+0.5: Z1=30.00-15.00j ohm, X2=+17.67 ohm, vmax=60.18 V
delta=+1.0: Z1=30.00-30.00j ohm, X2=+35.34 ohm, vmax=73.94 V
External Z1, delta=-1: 19.30 +28.03j ohm
External Z2, delta=-1: 0.00 -75.67j ohm
Minimum if whole voltage multiplied, delta=-1: 0.00 V
Soft-knee tanh voltage scale: 2.0 V
Soft knee, delta=-0.0: P=9.425 W, eff=66.58 %
Soft knee, delta=-0.5: P=9.422 W, eff=66.57 %
Soft knee, delta=-1.0: P=9.404 W, eff=66.55 %
Soft knee, delta=-1.5: P=8.838 W, eff=67.32 %
Rough breakdown voltage: 120 V
Gate threshold: -3.0 V
Gate drive amplitude: 4.0 V
Peak drain-gate voltage, delta=-1: 79.82 V
Rough thermal resistance: 10.0 K/W
Rough current loss per kelvin: 0.20 %/K
First-pass temperature rise: 46.6 K
First-pass hot output power: 7.894 W
Fourth-harmonic voltage with Cds only: 2.25 V
Minimum voltage with Cds only at n=4,6,8,10: 1.96 V
Capacitance fractional slope times Vdc: 0.10
Capacitance-generated I2 / drain I2: 4.57 %
Rough matching-inductor Q: 30
Loss in one series inductor supplying the external reactance, delta=0: 0.75 %
Loss in one series inductor supplying the external reactance, delta=-1: 4.84 %
no test failed
```
